# Trap Spacing and Trap Chains in a 5 nm Hafnia Capacitor: verification in Python

```python
"""
Result under test: random traps of density n have spacing n**(-1/3). In a film
of thickness d the mean number per area of rising k-trap chains with sideways
steps up to rho is n**k * d**k * (pi*rho**2)**(k-1) / k!.
A resistor network then shows how many traps the current actually visits.
Symbols: kappa = tunnelling decay constant, z = height of a trap in the film.
Lengths are in nm, energies in eV, fields in V/nm unless a label says otherwise.
Network conductances are relative to one hop prefactor, assumed equal for
trap-trap and trap-electrode hops. The current shares depend on this assumption.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.spatial import cKDTree

rng = np.random.default_rng(2718)
density_cm3 = 1e19
n = density_cm3 * 1e-21
d = 5.0
depth = 1.0
mass_ratio = 0.2
eps_static = 30.0
eps_optical = 4.0
temperature = 300.0
hot_temperature = 358.0
device_side = 100.0
rho = 1.0
k_boltz = const.k / const.e
kT = k_boltz * temperature


def decay_constant(barrier):
    """Tunnelling decay constant in 1/nm for a barrier in eV."""
    return math.sqrt(2 * mass_ratio * const.m_e * barrier * const.e) / const.hbar * 1e-9


kappa = decay_constant(depth)

# Spacing: closed form against random points in a periodic cube.
spacing = n ** (-1 / 3)
nn_bulk = math.gamma(4 / 3) * (3 / (4 * math.pi * n)) ** (1 / 3)
cube = 120.0
points = rng.random((rng.poisson(n * cube**3), 3)) * cube
nn_sample = cKDTree(points, boxsize=cube).query(points, k=2)[0][:, 1].mean()
assert abs(nn_sample / nn_bulk - 1) < 0.03

# In the film, remove the sphere caps that lie beyond the two electrodes.
heights = (np.arange(400) + 0.5) * d / 400
radii = np.linspace(0, 20, 2001)
z_grid, r_grid = np.meshgrid(heights, radii, indexing="ij")
volume = 4 * math.pi * r_grid**3 / 3
for gap in (z_grid, d - z_grid):
    cap = math.pi * (r_grid - gap) ** 2 * (2 * r_grid + gap) / 3
    volume -= np.where(r_grid > gap, cap, 0.0)
nn_film = trapezoid(np.exp(-n * volume), radii, axis=1).mean()
side = 500.0
points = rng.random((rng.poisson(n * side**2 * d), 3)) * [side, side, d]
tree = cKDTree(points, boxsize=[side, side, 20 * d])
nn_film_sample = tree.query(points, k=2)[0][:, 1].mean()
assert abs(nn_film_sample / nn_film - 1) < 0.03


def chain_density(k, radius):
    """Mean number of rising k-trap chains per square nm."""
    return (n * d) ** k * (math.pi * radius**2) ** (k - 1) / math.factorial(k)


# Chain formula against explicit enumeration of chains in a large random film.
side = 2000.0
count = rng.poisson(n * side**2 * d)
lateral = rng.random((count, 2)) * side
trap_z = rng.random(count) * d
tree = cKDTree(lateral, boxsize=side)
for radius, longest in ((1.0, 3), (2.0, 4)):
    pairs = tree.query_pairs(radius, output_type="ndarray")
    first_lower = trap_z[pairs[:, 0]] < trap_z[pairs[:, 1]]
    lower = np.where(first_lower, pairs[:, 0], pairs[:, 1])
    upper = np.where(first_lower, pairs[:, 1], pairs[:, 0])
    chains_ending = np.ones(count)
    for k in range(2, longest + 1):
        chains_ending = np.bincount(upper, weights=chains_ending[lower], minlength=count)
        ratio = chains_ending.sum() / side**2 / chain_density(k, radius)
        # Overlapping chains make the longer counts statistically noisier.
        assert abs(ratio - 1) < (0.05 if k == 2 else 0.16), (radius, k, ratio)


def network(trap_depth, trap_density, thickness, width, samples, spread=0.0):
    """Solve random resistor networks; sort current by number of traps visited."""
    decay = 2 * decay_constant(trap_depth)
    bins = 40
    histograms = np.zeros((samples, bins))
    total_in = total_out = throughput = single = 0.0
    for sample in range(samples):
        size = max(1, rng.poisson(trap_density * width**2 * thickness))
        xy = rng.random((size, 2)) * width
        z = rng.random(size) * thickness
        energy = rng.normal(size=size) * spread
        delta = xy[:, None, :] - xy[None, :, :]
        delta -= width * np.round(delta / width)
        distance = np.sqrt((delta**2).sum(axis=2) + (z[:, None] - z[None, :]) ** 2)
        activation = 0.5 * (np.abs(energy)[:, None] + np.abs(energy)[None, :]
                            + np.abs(energy[:, None] - energy[None, :]))
        links = np.exp(-decay * distance - activation / kT)
        np.fill_diagonal(links, 0.0)
        source = np.exp(-decay * z - np.abs(energy) / kT)
        drain = np.exp(-decay * (thickness - z) - np.abs(energy) / kT)
        matrix = np.diag(links.sum(axis=1) + source + drain) - links
        potential = np.linalg.solve(matrix, source)
        # Row i holds the positive net currents that enter trap i.
        entering = np.maximum(links * (potential[None, :] - potential[:, None]), 0)
        injected = np.maximum(source * (1 - potential), 0)
        visited = np.zeros((size, bins))
        for i in np.argsort(-potential):
            previous = entering[i] @ visited
            arriving = np.zeros(bins)
            arriving[0] = injected[i]
            arriving[1:] += previous[:-1]
            arriving[-1] += previous[-1]
            inflow = arriving.sum()
            if inflow > 0:
                visited[i] = arriving / inflow
            throughput += inflow
        collected = drain * potential
        histograms[sample] = collected @ visited
        total_in += injected.sum()
        total_out += collected.sum()
        single += (1 / (1 / source + 1 / drain)).sum()
    current = histograms.sum(axis=0)
    assert abs(total_in / total_out - 1) < 1e-4
    assert abs(current.sum() / total_out - 1) < 1e-3
    mean_visits = current @ np.arange(1, bins + 1) / current.sum()
    assert abs(mean_visits / (throughput / total_out) - 1) < 2e-3
    shares = np.array([*current[:3], current[3:].sum()]) / current.sum()
    groups = np.array([g.sum(axis=0) for g in np.array_split(histograms, 10)])
    group_long = groups[:, 3:].sum(axis=1) / groups.sum(axis=1)
    error = group_long.std(ddof=1) / math.sqrt(10)
    area = samples * width**2
    return shares, mean_visits, error, total_out / area, single / area


base = network(depth, n, d, 50.0, 800)
deep = network(2.0, n, d, 50.0, 300)
dense = network(depth, 10 * n, d, 20.0, 100)
thick = network(depth, n, 2 * d, 35.0, 200)
disorder = network(depth, n, d, 50.0, 300, spread=0.1)

# One-trap average: closed form against the simulated traps.
one_trap = n * math.exp(-kappa * d) * math.atan(math.tanh(kappa * d / 2)) / kappa
assert abs(base[4] / one_trap - 1) < 0.06
assert base[3] > base[4]
assert base[0][3] < 0.5
assert dense[1] > base[1] and thick[1] > base[1]


def hop_exponent(field, length):
    """Tunnelling exponent of a hop through a barrier tilted by the field."""
    if field == 0:
        return 2 * kappa * length
    end = depth - field * length
    assert end > 0
    return 4 * kappa / (3 * math.sqrt(depth) * field) * (depth**1.5 - end**1.5)


for field in (0.1, 0.3):
    direct = quad(lambda x: 2 * decay_constant(depth - field * x), 0, d / 2)[0]
    assert abs(direct / hop_exponent(field, d / 2) - 1) < 1e-7

# Direct tunnelling: sum over transverse waves with parabolic energy.
direct_current = kappa / (4 * math.pi * d) * math.exp(-2 * kappa * d)
wave_sum = quad(lambda q: q / (2 * math.pi) * math.exp(-2 * d * math.sqrt(kappa**2 + q**2)),
                0, 10, epsabs=0, epsrel=1e-9)[0]
# The closed form keeps only the leading term in 1/(kappa*d).
assert abs(direct_current / wave_sum - 1) < 0.15

coulomb = const.e / (4 * math.pi * const.epsilon_0 * eps_static * spacing * 1e-9)
charge_field = const.e * n * 1e27 * d * 1e-9 / (2 * const.epsilon_0 * eps_static) * 1e-8

print(f"trap density: {density_cm3:.1e} cm^-3 = {n:.3f} nm^-3")
print(f"film thickness d: {d:.1f} nm")
print(f"spacing n^(-1/3): {spacing:.2f} nm")
print(f"d / spacing (traps per column): {d / spacing:.2f}")
print(f"mean nearest neighbour, bulk: {nn_bulk:.2f} nm")
print(f"mean nearest neighbour, film: {nn_film:.2f} nm")
print(f"trap depth: {depth:.1f} eV; mass: {mass_ratio:.1f} m_e")
print(f"kappa: {kappa:.3f} nm^-1; 1/kappa: {1 / kappa:.3f} nm")
print(f"sideways scale for 2.5 nm hop: {math.sqrt(d / 2 / kappa):.2f} nm")
print(f"device side: {device_side:.0f} nm; chosen rho: {rho:.1f} nm")
for k in range(1, 6):
    print(f"chains per device, {k} traps: {chain_density(k, rho) * device_side**2:.3g}")
print(f"4-trap chains per device, rho 2 nm: {chain_density(4, 2.0) * device_side**2:.2f}")
print(f"square side for one 4-trap chain: {chain_density(4, rho) ** -0.5:.0f} nm")
print(f"one-trap conductance, formula: {one_trap:.3e} nm^-2")
print(f"one-trap conductance, sampled: {base[4]:.3e} nm^-2")
print(f"full network / one-trap sum: {base[3] / base[4]:.2f}")
print("current shares in % for 1, 2, 3, 4+ traps; mean traps visited")
for label, result in (("base", base), ("depth 2 eV", deep), ("density 1e20 cm^-3", dense),
                      ("film 10 nm", thick), ("energy spread 0.1 eV", disorder)):
    text = ", ".join(f"{100 * share:.1f}" for share in result[0])
    print(f"{label}: {text}; mean {result[1]:.2f}")
    print(f"  sampling error of 4+ share: {100 * result[2]:.1f} % points")
print(f"spacing at 1e20 cm^-3: {(10 * n) ** (-1 / 3):.2f} nm")
print(f"thermal energy at {temperature:.0f} K: {kT:.4f} eV")
for field in (0.0, 0.1, 0.3):
    print(f"2.5 nm hop exponent at {10 * field:.0f} MV/cm: {hop_exponent(field, d / 2):.2f}")
for field in (0.1, 0.3):
    lowering = math.sqrt(const.e * field * 1e9 / (math.pi * const.epsilon_0 * eps_optical))
    print(f"Poole-Frenkel lowering at {10 * field:.0f} MV/cm: {lowering:.3f} eV")
    for temp in (temperature, hot_temperature):
        factor = math.exp(-(depth - lowering) / (k_boltz * temp))
        print(f"  emission factor at {temp:.0f} K: {factor:.2e}")
    print(f"  tunnel factor without trap attraction, 2.5 nm hop: {math.exp(-hop_exponent(field, d / 2)):.2e}")
print(f"direct / one-trap tunnelling: {direct_current / one_trap:.1e}")
print(f"permittivity static, optical: {eps_static:.0f}, {eps_optical:.0f}")
print(f"Coulomb energy at one spacing: {coulomb:.4f} eV")
print(f"edge field, all traps charged: {charge_field:.2f} MV/cm")
print("success")
```

It prints:

```
trap density: 1.0e+19 cm^-3 = 0.010 nm^-3
film thickness d: 5.0 nm
spacing n^(-1/3): 4.64 nm
d / spacing (traps per column): 1.08
mean nearest neighbour, bulk: 2.57 nm
mean nearest neighbour, film: 2.84 nm
trap depth: 1.0 eV; mass: 0.2 m_e
kappa: 2.291 nm^-1; 1/kappa: 0.436 nm
sideways scale for 2.5 nm hop: 1.04 nm
device side: 100 nm; chosen rho: 1.0 nm
chains per device, 1 traps: 500
chains per device, 2 traps: 39.3
chains per device, 3 traps: 2.06
chains per device, 4 traps: 0.0807
chains per device, 5 traps: 0.00254
4-trap chains per device, rho 2 nm: 5.17
square side for one 4-trap chain: 352 nm
one-trap conductance, formula: 3.630e-08 nm^-2
one-trap conductance, sampled: 3.607e-08 nm^-2
full network / one-trap sum: 3.70
current shares in % for 1, 2, 3, 4+ traps; mean traps visited
base: 18.8, 54.3, 23.4, 3.5; mean 2.12
  sampling error of 4+ share: 0.3 % points
depth 2 eV: 5.8, 52.1, 32.4, 9.6; mean 2.46
  sampling error of 4+ share: 1.5 % points
density 1e20 cm^-3: 0.2, 5.5, 23.2, 71.1; mean 4.27
  sampling error of 4+ share: 0.5 % points
film 10 nm: 0.0, 0.9, 12.9, 86.3; mean 4.79
  sampling error of 4+ share: 1.2 % points
energy spread 0.1 eV: 45.8, 44.6, 8.9, 0.6; mean 1.64
  sampling error of 4+ share: 0.2 % points
spacing at 1e20 cm^-3: 2.15 nm
thermal energy at 300 K: 0.0259 eV
2.5 nm hop exponent at 0 MV/cm: 11.46
2.5 nm hop exponent at 1 MV/cm: 10.71
2.5 nm hop exponent at 3 MV/cm: 8.91
Poole-Frenkel lowering at 1 MV/cm: 0.379 eV
  emission factor at 300 K: 3.76e-11
  emission factor at 358 K: 1.84e-09
  tunnel factor without trap attraction, 2.5 nm hop: 2.24e-05
Poole-Frenkel lowering at 3 MV/cm: 0.657 eV
  emission factor at 300 K: 1.75e-06
  emission factor at 358 K: 1.50e-05
  tunnel factor without trap attraction, 2.5 nm hop: 1.35e-04
direct / one-trap tunnelling: 1.1e-04
permittivity static, optical: 30, 4
Coulomb energy at one spacing: 0.0103 eV
edge field, all traps charged: 0.15 MV/cm
success
```
